# Dual set and operator matrices of the LAPW mixed product basis: test program

```python
"""Mixed product basis: overlap Theta(G-G'), dual set, projector, matrix products.
Formula road: analytic Theta_G, Rayleigh expansion, O^-1 matrix algebra.
Reference road: real-space quadrature (uniform cell grid minus Gauss spheres) and
a Dyson equation in orthonormal plane waves. Hartree atomic units."""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.special import spherical_jn
from numpy.polynomial.legendre import leggauss
from numpy.linalg import inv, eigh, eigvalsh, eigvals, norm

BOHR = pc['Bohr radius'][0]*1e10
EV = pc['Hartree energy in eV'][0]
pi = np.pi
a = 5.66/BOHR; R = 2.25; Om = a**3/4; b = 2*pi/a
tau = np.array([[0, 0, 0], [a/4]*3]); bond = tau[1]/2
q = b*np.array([0.5, 0, 0])
g, Gmax, Gsmall, Kmax, sig = 1.2, 2.4, 1.2, 3.2, 1.5
Delta = np.array([0.15, 0.17, 0.17])
H = lambda x: x.conj().T
err = lambda x, y: np.abs(x - y).max()
cf = lambda z: f"{z.real:+.5f}{z.imag:+.5f}i"

def gset(k, cut):
    """integer triples (all odd or all even) with |k+G| <= cut"""
    n = int(cut/b) + 2; r = np.arange(-n, n + 1)
    h = np.stack(np.meshgrid(r, r, r, indexing='ij'), -1).reshape(-1, 3)
    h = h[(h[:, 0] % 2 == h[:, 1] % 2) & (h[:, 1] % 2 == h[:, 2] % 2)]
    return h[norm(k + b*h, axis=1) <= cut]

def theta(h):
    """analytic Fourier coefficient of the step function"""
    G = b*np.asarray(h); x = norm(G, axis=-1)*R; zero = x < 1e-12
    xs = np.where(zero, 1.0, x)
    f = np.where(zero, 1/3, spherical_jn(1, xs)/xs)
    return zero - 4*pi*R**3/Om*f*np.exp(-1j*(G @ tau.T)).sum(-1)
tmat = lambda h1, h2: theta(h1[:, None, :] - h2[None, :, :])

def ylm(u):
    x, y, z = u.T; c1 = np.sqrt(3/4/pi); c2 = np.sqrt(15/4/pi)
    return [(0, 0*x + 1/np.sqrt(4*pi)), (1, c1*x), (1, c1*y), (1, c1*z),
            (2, c2*x*y), (2, c2*y*z), (2, c2*x*z),
            (2, np.sqrt(5/16/pi)*(3*z*z - 1)), (2, c2/2*(x*x - y*y))]

def radial(L, r):
    """(r/R)^L, (r/R)^(L+2) orthonormalized by diagonalizing their overlap"""
    s = np.array([[R**3/(2*L + 3 + 2*p + 2*t) for t in (0, 1)] for p in (0, 1)])
    lam, U = eigh(s)
    return np.stack([(r/R)**L, (r/R)**(L + 2)], 1) @ (U/np.sqrt(lam))

# quadrature grids
n = 16; t = np.arange(n)/n
A = a/2*np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
cell = np.stack(np.meshgrid(t, t, t, indexing='ij'), -1).reshape(-1, 3) @ A
xr, wr = leggauss(14); ct, wt = leggauss(16); ph = 2*pi*np.arange(32)/32
rr, cc, pp = [x.ravel() for x in np.meshgrid(R*(xr + 1)/2, ct, ph, indexing='ij')]
w1 = np.repeat(np.outer(wr*R/2, wt).ravel(), 32)*(2*pi/32)*rr**2
uu = np.stack([np.sqrt(1 - cc**2)*np.cos(pp), np.sqrt(1 - cc**2)*np.sin(pp), cc], 1)
sph = np.vstack([ta + rr[:, None]*uu for ta in tau])
ws = np.tile(w1, 2)[:, None]; wc = Om/n**3; ns = len(rr)
# a function = (smooth part on cell, smooth part on spheres, true part in spheres)
def ip(f, h):
    return H(f[0]) @ (wc*h[0]) - H(f[1]) @ (ws*h[1]) + H(f[2]) @ (ws*h[2])
comb = lambda f, c: tuple(x @ c for x in f)
sub = lambda f, h: tuple(x - y for x, y in zip(f, h))
pw = lambda pts, k, h: np.exp(1j*(pts @ (k + b*h).T))/np.sqrt(Om)

# mixed basis in real space and analytic overlaps with plane waves e_K
hG = gset(q, Gmax); hK = gset(q, Kmax); kK = q + b*hK; kn = norm(kK, axis=1)
one = np.hstack([y[:, None]*radial(L, rr) for L, y in ylm(uu)])
nm1 = one.shape[1]; nM = 2*nm1; nG = len(hG); nB = nM + nG
Mmt = np.zeros((2*ns, nM), complex); Mmt[:ns, :nm1] = one; Mmt[ns:, nm1:] = one
M = (np.hstack([np.zeros((n**3, nM)), pw(cell, q, hG)]),
     np.hstack([np.zeros((2*ns, nM)), pw(sph, q, hG)]),
     np.hstack([Mmt, np.zeros((2*ns, nG))]))
x2, w2 = leggauss(40); r2 = R*(x2 + 1)/2; w2 = w2*R/2*r2**2
blk = np.hstack([4*pi*(-1j)**L*y[:, None]*((spherical_jn(L, np.outer(kn, r2))*w2)
                 @ radial(L, r2)) for L, y in ylm(kK/kn[:, None])])/np.sqrt(Om)
m = np.hstack([np.exp(-1j*(kK @ ta))[:, None]*blk for ta in tau] + [tmat(hK, hG)])
Es = pw(sph, q, hK); E = (pw(cell, q, hK), Es, Es)
mq = ip(E, M); assert err(m, mq) < 1e-8
O = np.eye(nB, dtype=complex); O[nM:, nM:] = tmat(hG, hG); Oi = inv(O)
Oq = ip(M, M); assert err(O, Oq) < 1e-10
D = comb(M, Oi)                                   # dual functions in real space
bio = err(ip(D, M), np.eye(nB)); assert bio < 1e-8
print(f"a = 5.66 A = {a:.5f} bohr; Omega = {Om:.4f} bohr^3 = {Om*BOHR**3:.4f} A^3")
print(f"R = {R} bohr = {R*BOHR:.5f} A; bond = {norm(tau[1]):.5f} bohr")
print(f"2pi/a = {b:.6f}, |q| = {norm(q):.6f} bohr^-1; 1 Ha = {EV:.5f} eV")
print(f"g={g}, Gmax={Gmax}, Gsmall={Gsmall}, Kmax={Kmax} bohr^-1; sigma={sig} bohr")
print(f"Gmax = {Gmax/BOHR:.4f} A^-1; N_MT={nM}, N_IPW={nG}, N_K={len(hK)}")
print(f"max|O-O_quad| = {err(O, Oq):.1e}; biorthogonality error = {bio:.1e}")

# (a) two-function set
idx = lambda h: int(np.where((hG == h).all(1))[0][0]) + nM
i0, i1, i2 = idx([0, 0, 0]), idx([1, 1, 1]), idx([2, 2, 0])
T0 = theta([0, 0, 0]).real; T1 = theta([1, 1, 1]); det = T0**2 - abs(T1)**2
O2i = np.array([[T0, -np.conj(T1)], [-T1, T0]])/det
assert err(O2i @ Oq[np.ix_([i0, i1], [i0, i1])], np.eye(2)) < 1e-10
assert err(eigvalsh(Oq[np.ix_([i0, i1], [i0, i1])]), T0 + abs(T1)*np.array([-1, 1])) < 1e-10
b2 = theta([[-2, -2, 0], [-1, -1, 1]]); c2 = O2i @ b2
vec = np.zeros((nB, 1), complex); vec[i2] = 1; vec[i0] = -c2[0]; vec[i1] = -c2[1]
res = comb(M, vec); res2 = T0 - (b2.conj() @ c2).real
assert abs(ip(res, res)[0, 0] - res2) < 1e-10
assert np.abs(ip(M, res)[[i0, i1]]).max() < 1e-10
x1 = b*np.sqrt(3)*R
print(f"4piR^3/Omega = {4*pi*R**3/Om:.6f}; Theta_0 = {T0:.6f}")
print(f"|G111|R = {x1:.5f}; j1(x)/x = {spherical_jn(1, x1)/x1:.6f}")
print(f"Theta_111 = {cf(T1)}; |Theta_111| = {abs(T1):.6f}; det = {det:.6f}")
print(f"2x2 eigenvalues = {T0-abs(T1):.6f}, {T0+abs(T1):.6f}; 1/Theta_0 = {1/T0:.6f}")
print(f"Oinv_00 = {O2i[0,0].real:.6f}; Oinv_01 = {cf(O2i[0,1])}; Oinv_10 = {cf(O2i[1,0])}")
print(f"b(220) = {cf(b2[0])}, {cf(b2[1])}")
print(f"c(220) = {cf(c2[0])}, {cf(c2[1])}")
print(f"residual norm^2: projection {res2:.6f}, truncation {T0:.6f}")

# (b) spectrum and the infinite limit
last = 1.0
for cut in (1.2, 2.4, 3.6, 4.8):
    h = gset(q, cut); lam = eigvalsh(tmat(h, h))
    assert 0 < lam[0] < last and lam[-1] < 1 + 1e-12
    assert abs(lam.sum() - len(h)*T0) < 1e-9
    last = lam[0]
    print(f"cut {cut} bohr^-1: N={len(h)}, lmin={lam[0]:.3e}, lmax={lam[-1]:.6f},"
          f" n(l<.5)={(lam < .5).sum()}, N(1-T0)={len(h)*(1-T0):.1f}")
lam, U = eigh(O[nM:, nM:]); u0 = comb(M, np.vstack([np.zeros((nM, 1)), U[:, :1]]))
inside = (ws*np.abs(u0[1])**2).sum()              # norm share inside the spheres
assert abs(1 - inside - lam[0]) < 1e-10
print(f"Gmax=2.4: sphere share of lowest mode = {inside:.6f}")
Kc = 20.0; part = (np.abs(theta(gset(np.zeros(3), Kc)))**2).sum(); tail = 8*R*R/(Om*Kc)
assert abs(T0 - part - tail) < 0.1*tail           # tail is only the leading order
print(f"Kc=20: sum|Theta|^2 = {part:.6f}; deficit {T0-part:.6f}; estimate {tail:.6f}")

# (c) pair densities
h1 = gset(np.zeros(3), g); h2 = gset(q, g); k1 = b*h1; k2 = q + b*h2
s = np.exp(-(k1**2).sum(1)*sig**2/2 - 1j*(k1 @ bond)); s /= norm(s)
p = k2*np.exp(-(k2**2).sum(1)*sig**2/2 - 1j*(k2 @ bond))[:, None]; p /= norm(p, axis=0)
prod = lambda pts: (pw(pts, 0*q, h1) @ s).conj()[:, None]*(pw(pts, q, h2) @ p)
rs = prod(sph); rho = (prod(cell), rs, Mmt @ (H(Mmt) @ (ws*rs)))
bv = ip(M, rho); c = Oi @ bv
conv = np.zeros((nB, 3), complex)
for i in range(len(h1)):
    for j in range(len(h2)):
        conv[idx(h2[j] - h1[i])] += s[i].conj()*p[j]/np.sqrt(Om)
assert err(c[nM:], conv[nM:]) < 1e-10
print(f"PW counts: s {len(h1)}, p {len(h2)}; G=0, t=x, unit bohr^-3/2:")
print(f"  c = {cf(c[i0,0])}, b = {cf(bv[i0,0])}")
sel = nM + np.where(norm(q + b*hG, axis=1) <= Gsmall)[0]
f = (rho[0][:, :1], rho[1][:, :1], 0*rho[2][:, :1]); Ms = tuple(x[:, sel] for x in M)
bs = bv[sel, :1]; cs = inv(O[np.ix_(sel, sel)]) @ bs; nf = ip(f, f)[0, 0].real
rp = sub(f, comb(Ms, cs)); rt = sub(f, comb(Ms, conv[sel, :1]))
ep, et = ip(rp, rp)[0, 0].real, ip(rt, rt)[0, 0].real
assert abs(ep - (nf - (H(bs) @ cs)[0, 0].real)) < 1e-12 and ep < et
print(f"Gsmall N={len(sel)}: rel. error proj {np.sqrt(ep/nf):.5f}, trunc {np.sqrt(et/nf):.5f}")

# operators, mixed-basis road
vK = 4*pi/kn**2; w = -4/Delta
v = H(m) @ (vK[:, None]*m); chit = (c*w) @ H(c); eps = np.eye(nB) - v @ chit
W = inv(eps) @ v
# reference road: orthonormal plane waves, everything from quadrature
rK = ip(E, rho); chiK = (rK*w) @ H(rK)
WK = inv(np.eye(len(hK)) - vK[:, None]*chiK)*vK
assert err(eps, np.eye(nB) - (H(mq) @ (vK[:, None]*rK)*w) @ ip(rho, D)) < 1e-7
assert err(W, H(mq) @ WK @ mq) < 1e-6             # entries reach 1e2 Ha bohr^3
Vr, Wr = H(c) @ v @ c, H(c) @ W @ c
assert err(Vr, H(rK) @ (vK[:, None]*rK)) < 1e-8 and err(Wr, H(rK) @ WK @ rK) < 1e-8
e_ref = 1 - eigvalsh(np.sqrt(vK)[:, None]*chiK*np.sqrt(vK))[:3]
e_mix = np.sort(eigvals(eps).real)[::-1][:3]
assert err(e_ref, e_mix) < 1e-7
tr = np.trace(v @ chit).real; assert abs(tr - (vK*np.diag(chiK).real).sum()) < 1e-7
lam, U = eigh(O); Sh = (U*np.sqrt(lam)) @ H(U); Si = inv(Sh)
vL, cL = Si @ v @ Si, Sh @ chit @ Sh              # Loewdin basis
assert err(Sh @ inv(np.eye(nB) - vL @ cL) @ vL @ Sh, H(mq) @ WK @ mq) < 1e-6
chic = (bv*w) @ H(bv); Wbad = H(c) @ inv(np.eye(nB) - v @ chic) @ v @ c
Vbad = H(bv) @ v @ bv; mix = Oi @ v
print(f"Delta = {Delta} Ha = {np.round(Delta*EV, 4)} eV")
print(f"4pi/q^2 = {4*pi/norm(q)**2:.4f}; v_00 = {v[i0,i0].real:.4f}; W_00 = {W[i0,i0].real:.4f} Ha bohr^3")
print(f"chi~_00 = {chit[i0,i0].real:.6e}; chi_00 = {chic[i0,i0].real:.6e} /(Ha bohr^3)")
print(f"max|Oinv v - (Oinv v)^+| = {err(mix, H(mix)):.4f} Ha bohr^3")
print(f"eps eigenvalues != 1: {np.round(e_mix, 5)}; Tr v chi = {tr:.5f}")
for k, nm in enumerate("xyz"):
    print(f"t={nm}: <v> = {Vr[k,k].real:.6f} Ha = {Vr[k,k].real*EV:.4f} eV;"
          f" <W> = {Wr[k,k].real:.6f} Ha = {Wr[k,k].real*EV:.4f} eV")
print(f"wrong b^+ v b (x) = {Vbad[0,0].real:.6f} Ha = {Vbad[0,0].real*EV:.4f} eV")
print(f"wrong W with covariant chi (x) = {Wbad[0,0].real:.6f} Ha = {Wbad[0,0].real*EV:.4f} eV")
print(f"wrong trace tr(v chi_cov) = {np.trace(v @ chic).real:.5f}")
# inserting P between v and v is not exact
u = comb(E, vK[:, None]*rK[:, :1]); ru = sub(u, comb(M, ip(D, u)))
vv = (vK**2*np.abs(rK[:, 0])**2).sum(); vPv = (H(c) @ v @ Oi @ v @ c)[0, 0].real
lost = ip(ru, ru)[0, 0].real
assert lost > 1e-6*vv and abs(vv - vPv - lost) < 1e-7*vv
print(f"t=x: <vv> = {vv:.6f}, <vPv> = {vPv:.6f}, lost {lost:.3e} Ha^2 bohr^3")
print("ALL CHECKS PASSED")
```

Output:

```
a = 5.66 A = 10.69585 bohr; Omega = 305.9045 bohr^3 = 45.3304 A^3
R = 2.25 bohr = 1.19065 A; bond = 4.63144 bohr
2pi/a = 0.587441, |q| = 0.293721 bohr^-1; 1 Ha = 27.21139 eV
g=1.2, Gmax=2.4, Gsmall=1.2, Kmax=3.2 bohr^-1; sigma=1.5 bohr
Gmax = 4.5353 A^-1; N_MT=36, N_IPW=76, N_K=165
max|O-O_quad| = 1.0e-14; biorthogonality error = 5.7e-14
4piR^3/Omega = 0.467920; Theta_0 = 0.688053
|G111|R = 2.28933; j1(x)/x = 0.188341
Theta_111 = -0.08813-0.08813i; |Theta_111| = 0.124633; det = 0.457884
2x2 eigenvalues = 0.563421, 0.812686; 1/Theta_0 = 1.453376
Oinv_00 = 1.502680; Oinv_01 = +0.19247-0.19247i; Oinv_10 = +0.19247+0.19247i
b(220) = -0.04532+0.00000i, -0.08813-0.08813i
c(220) = -0.10202+0.00000i, -0.14115-0.14115i
residual norm^2: projection 0.658551, truncation 0.688053
cut 1.2 bohr^-1: N=6, lmin=4.151e-01, lmax=0.915688, n(l<.5)=2, N(1-T0)=1.9
cut 2.4 bohr^-1: N=76, lmin=5.092e-03, lmax=0.999661, n(l<.5)=19, N(1-T0)=23.7
cut 3.6 bohr^-1: N=234, lmin=7.984e-05, lmax=0.999998, n(l<.5)=67, N(1-T0)=73.0
cut 4.8 bohr^-1: N=576, lmin=4.166e-07, lmax=1.000000, n(l<.5)=175, N(1-T0)=179.7
Gmax=2.4: sphere share of lowest mode = 0.994908
Kc=20: sum|Theta|^2 = 0.681498; deficit 0.006555; estimate 0.006620
PW counts: s 15, p 6; G=0, t=x, unit bohr^-3/2:
  c = +0.00255-0.00106i, b = +0.00444-0.00184i
Gsmall N=6: rel. error proj 0.62679, trunc 0.65876
Delta = [0.15 0.17 0.17] Ha = [4.0817 4.6259 4.6259] eV
4pi/q^2 = 145.6601; v_00 = 70.6551; W_00 = 69.1531 Ha bohr^3
chi~_00 = -2.030108e-04; chi_00 = -1.833019e-03 /(Ha bohr^3)
max|Oinv v - (Oinv v)^+| = 19.7837 Ha bohr^3
eps eigenvalues != 1: [2.18572 1.76118 1.75154]; Tr v chi = -2.69844
t=x: <v> = 0.044456 Ha = 1.2097 eV; <W> = 0.020341 Ha = 0.5535 eV
t=y: <v> = 0.032150 Ha = 0.8749 eV; <W> = 0.018303 Ha = 0.4981 eV
t=z: <v> = 0.032150 Ha = 0.8749 eV; <W> = 0.018303 Ha = 0.4981 eV
wrong b^+ v b (x) = 0.037085 Ha = 1.0091 eV
wrong W with covariant chi (x) = 0.022538 Ha = 0.6133 eV
wrong trace tr(v chi_cov) = -2.27702
t=x: <vv> = 0.799196, <vPv> = 0.797411, lost 1.785e-03 Ha^2 bohr^3
ALL CHECKS PASSED
```
